Appendix A. The coupling average in the uniform electron gas and its response to density, screening and mass

A.1 Model and conventions

Consider N electrons in a periodic box with a rigid, uniform, neutralising background, in the limit of large N at fixed density n. Formulas are in Hartree atomic units, energies are per electron, and numerical values are converted with 1 hartree = 27.211 eV. The density parameter r_s and the Fermi wave number k_F are defined by

n = 3/(4π r_s³) = k_F³/(3π²),   k_F = b/r_s,   b = (9π/4)^(1/3).   (A1)

The Hamiltonian at coupling λ ≥ 0 is H_λ = T + λV. Here T is the kinetic energy and V is the sum of the electron–electron, electron–background and background–background Coulomb energies. We assume that, at every coupling and density used below, the ground state is a uniform, isotropic, spin-unpolarised fluid whose energy is differentiable in λ and which becomes the filled Fermi sphere at λ = 0. The density is then the same at every λ without any adjusting external potential. The Fermi sphere is the Kohn–Sham state, with kinetic energy t_s = 3k_F²/10.

The reference state is this gas at λ = 1 with the assumed value r_s = 2.07, taken as a model of the conduction electrons of aluminium. All electronic energies and lengths below belong to this model. The question is how its exchange-correlation energy and its coupling-averaged hole respond when the volume, the strength of the interaction or the electron mass is changed.

A.2 The hole and the coupling average

Let n²g_λ be the spin-summed density of ordered pairs of distinct electrons at separation u, and write g_λ as a function of r_s and y = k_F u. The exchange-correlation hole is n(g_λ − 1). The background terms cancel the Hartree energy, so that the expectation value of V per electron is

w_λ = (n/2) ∫ d³u (g_λ − 1)/u = [2k_F/(3π)] ∫₀^∞ y [g_λ(r_s, y) − 1] dy.   (A2)

By the Hellmann–Feynman theorem the ground-state energy e_λ obeys de_λ/dλ = w_λ, with e₀ = t_s. The exchange-correlation energy ε_xc = e₁ − t_s is therefore

ε_xc = ∫₀¹ w_λ dλ = [2k_F/(3π)] ∫₀^∞ y [ḡ(r_s, y) − 1] dy,   (A3)

where ḡ = ∫₀¹ g_λ dλ is the coupling-averaged pair distribution.

For the Fermi sphere g₀ = 1 − (9/2)[j₁(y)/y]², with j₁ the spherical Bessel function. Since ∫₀^∞ j₁(y)² dy/y = 1/4, the integrand starts at the exchange energy

w₀ = ε_x = −3k_F/(4π) = −3b/(4π r_s).   (A4)

We define the correlation parts ε_c = ε_xc − ε_x and w_c,λ = w_λ − ε_x. The kinetic energy at full coupling is e₁ − w₁, which exceeds t_s by

t_c = ε_xc − w₁.   (A5)

By the variational principle e_λ is the minimum, over normalised states, of expectation values that are linear in λ. It is therefore concave, and its derivative w_λ is non-increasing. The mean of w_λ over the unit interval then lies between its end values, w₁ ≤ ε_xc ≤ ε_x, which gives ε_c ≤ 0 and t_c ≥ 0.

A.3 Scaling turns the coupling average into a density average

Write each electron position as r_s x. At fixed N the box in the variables x does not depend on r_s. The kinetic energy scales as an inverse length squared and the Coulomb energy as an inverse length, so

H_λ = r_s⁻² (T_x + λr_s V_x),   (A6)

where T_x and V_x contain neither λ nor r_s. The ground state, as a function of the x, depends on these two parameters through the product s = λr_s. The separation y = b|x − x′| is also free of r_s. With g(s, y) the pair distribution at full coupling and density parameter s, it follows that

g_λ(r_s, y) = g(λr_s, y).   (A7)

Substituting s = λr_s in the definition of ḡ gives

ḡ(r_s, y) = (1/r_s) ∫₀^r_s g(s, y) ds.   (A8)

The averaged pair distribution of one gas is thus the mean, uniform in s, of the pair distributions of fully interacting gases of all higher densities, compared at equal k_F u. Differentiating r_s ḡ with respect to r_s at fixed y gives its response,

r_s ∂ḡ/∂r_s = g(r_s, y) − ḡ(r_s, y).   (A9)

For the energy, let f(s) be the lowest eigenvalue of T_x + sV_x divided by N. Equation (A6) gives e_λ = f(λr_s)/r_s². At λ = 1 this says that f(s) − f(0) = s²ε_xc(s). Hence e_λ − t_s = λ²ε_xc(λr_s), and

w_λ = d[λ²ε_xc(λr_s)]/dλ = ε_x(r_s) + λ[2ε_c(s) + sε_c′(s)],   s = λr_s,   (A10)

where the prime denotes d/ds. The exchange term is independent of λ because λ²ε_x(λr_s) = λε_x(r_s). From here on ε_xc, ε_x, ε_c, t_c, w_λ and k_F, written without a density argument, refer to the reference density.

A.4 A response law for three parameters

Multiply all lengths by ρ, so that the density parameter becomes ρr_s. Divide all Coulomb energies by a uniform, static dielectric constant κ, and give the electrons the mass m in units of the free-electron mass. The reference state has ρ = κ = m = 1, and other values of κ and m are assumed parameters of the model. The scaling of Section A.3 now gives

T/m + V/κ = (T_x + q r_s V_x)/(mρ²r_s²),   q = mρ/κ.   (A11)

Switching on the interaction in the changed gas takes s from 0 to q r_s, so its averaged pair distribution is ḡ(q r_s, y), with y measured by its own Fermi wave number k_F/ρ. Its exchange-correlation energy E is the ground-state energy less the non-interacting kinetic energy, [f(q r_s) − f(0)]/(mρ²r_s²). By (A10) this is

E = Φ(q)/(κρ),   Φ(q) = q ε_xc(q r_s) = (1/q) ∫₀^q w_λ dλ.   (A12)

A change of ρ or κ therefore acts through both the factor 1/(κρ) and the parameter q, while a change of m acts through q alone. The factor 1/(κρ) rescales the Coulomb energy of a hole of fixed shape. The parameter q moves the upper end of the interval over which the reference curve w_λ is averaged, and so describes the change of shape. The exchange part of E is ε_x/(κρ), which leaves the whole change of shape in the correlation part.

To measure the hole, define a radius R by E = −1/(2κR). Then 1/R is the integral of n′(1 − ḡ)/u over space, with n′ = n/ρ³ the changed density. In units of the inverse Fermi wave number of the changed gas the radius is

Y(q) = k_F R/ρ = −k_F/[2Φ(q)].   (A13)

Because w_λ is negative and non-increasing, its mean Φ is also negative and non-increasing. A larger q thus makes the hole more compact on the scale of the electron spacing, starting from Y(0) = 2π/3.

Differentiating (A12) gives q dΦ/dq = w_q − Φ, the energy counterpart of (A9). At q = 1 the right side is −t_c, so that to first order in ln q

Φ(q) ≈ ε_xc − t_c ln q.   (A14)

Monotonicity also gives bounds. Write qΦ(q) = ε_xc + ∫₁^q w_λ dλ. The integral is at most (q − 1)w₁, whether q is above or below 1. With (A5), and with Φ non-increasing,

Φ(q) ≤ ε_xc + (1/q − 1)t_c for q > 0,   Φ(q) ≥ ε_xc for q ≤ 1.   (A15)

Finally, (A12) and (A14) give the three response coefficients at the reference state:

∂E/∂ln ρ = −ε_xc − t_c,   ∂E/∂ln κ = −w₁,   ∂E/∂ln m = −t_c.   (A16)

The second is positive and the third is non-positive for any gas that meets the premises of Section A.1. The sign of the first depends on the ratio t_c/|ε_xc|.

A.5 The Perdew–Wang fit and the reference values

For the correlation energy we adopt the Perdew–Wang form for the unpolarised gas,

ε_c(s) = −2c₀(1 + α₁s) ln[1 + 1/Q(s)],
Q(s) = 2c₀(β₁s^(1/2) + β₂s + β₃s^(3/2) + β₄s²).   (A17)

Here c₀ = (1 − ln 2)/π² = 0.031091 is the coefficient of the logarithm in the Gell-Mann–Brueckner high-density expansion. The fit coefficients, taken as assumed parameters of the model, are α₁ = 0.21370, β₁ = 7.5957, β₂ = 3.5876, β₃ = 1.6382 and β₄ = 0.49294. The derivative needed in (A10) is

ε_c′(s) = −2c₀α₁ ln(1 + 1/Q) + 2c₀(1 + α₁s) Q′/[Q(1 + Q)].   (A18)

At the reference density k_F = 0.927 bohr⁻¹, and the energies are

ε_x = -6.023 eV,   ε_c = -1.199 eV,   ε_xc = -7.222 eV,
w₁ = -7.876 eV,   t_c = 0.654 eV.

The ratio t_c/|ε_xc| is 0.0905. As it is less than 1, the first coefficient in (A16) is positive, with the value 6.568 eV. The predictions of Sections A.6 and A.7 are made from these reference values and then compared with (A12) evaluated with the fit at the new q.

Table A1. The reference integrand at λ = q, its running mean and the scaled hole radius.

q      w_q (eV)    Φ(q) (eV)    Y(q)
0      -6.023      -6.023       2.094
1/2    -7.316      -6.825       1.848
1      -7.876      -7.222       1.747
2      -8.517      -7.726       1.633

A.6 Small changes of volume: pressure and heating

Let the density parameter follow the lattice constant of aluminium at a fixed number of conduction electrons, so that ρ = q = 1 + η for a linear strain η. Compression shrinks the hole with the electron spacing, which lowers E. It also shortens the interval of the average (A8), removing its most strongly correlated members, which raises E. The two effects stand in the ratio |ε_xc| to t_c, so the first prevails. To first order in η the shift ΔE = E − ε_xc and the change of radius are

ΔE ≈ η(|ε_xc| − t_c),   ΔR/R ≈ η(1 − t_c/|ε_xc|).   (A19)

Pressure. Apply a hydrostatic pressure p = 1 GPa and assume linear elasticity. In a cubic crystal each normal stress is then (C₁₁ + 2C₁₂)η = −p. The compiled room-temperature values C₁₁ = 106.75 GPa and C₁₂ = 60.41 GPa (Blaschke) give η = −0.439%. Equation (A19) predicts that E falls, with ΔE = -28.86 meV, and that the hole contracts by a smaller fraction than the lattice, with ΔR/R = −0.400%. The full calculation gives ΔE = -28.99 meV and ΔR/R = −0.400%. A hole of fixed shape in y would have given ΔE = -31.88 meV.

Heating. Raise the lattice temperature by 50 K from 293 K, keeping the electrons in their ground state so that the temperature acts through the volume. The compiled linear expansion coefficient, 23.1 ppm/K (Kaye and Laby), is taken as constant over this interval and gives η = 0.116%. The strain has the opposite sign to that under pressure, so E should rise and the hole should grow. Equation (A19) predicts ΔE = 7.59 meV, and the full calculation gives 7.58 meV, with ΔR/R = 0.105%. For either strain, correlation supplies the fraction (|ε_c| − t_c)/(|ε_xc| − t_c) = 0.0831 of the first-order shift, and exchange supplies the rest.

A.7 Changes by a factor of two

Eightfold density, ρ = 1/2. The prefactor in (A12) doubles, while q = 1/2 restricts the average to the denser half of the original interval. By (A15), E lies between 2ε_xc and 2(ε_xc + t_c). Since 2t_c < |ε_xc|, both limits are below ε_xc: the energy falls, and its magnitude at most doubles. Equation (A14) predicts ΔE ≈ ε_xc + 2t_c ln 2.

Screened interaction, with the assumed value κ = 2. The prefactor is halved and again q = 1/2. Both effects now raise the energy, because the interaction is weaker and the hole is less compact. The magnitude of E falls to half its reference value or less, with E between ε_xc/2 and (ε_xc + t_c)/2. The prediction is ΔE ≈ (|ε_xc| + t_c ln 2)/2.

Lighter electrons, with the assumed value m = 1/2. The prefactor and the exchange energy are unchanged, so the response is a pure change of shape. Deforming the Fermi sphere costs more kinetic energy, and the hole moves towards the exchange hole. The energy rises by an amount between 0 and t_c, and the prediction is ΔE ≈ t_c ln 2.

Heavier electrons, with the assumed value m = 2. The average now extends to gases of density parameter 2r_s. The hole becomes more compact at unchanged density, and by (A15) the energy falls by at least t_c/2. The prediction is ΔE ≈ −t_c ln 2.

Table A2. The shift ΔE in eV: bounds from (A15), prediction from (A14), and calculation from (A12) and (A17).

Change     Lower bound   Upper bound   Predicted   Calculated
ρ = 1/2    -7.222        -5.915        -6.316      -6.429
κ = 2       3.611         3.938         3.838       3.809
m = 1/2     0             0.654         0.453       0.397
m = 2       none         -0.327        -0.453      -0.504

Each calculated shift has the predicted sign and respects its bounds. The first three changes share q = 1/2 and hence the same ḡ as a function of y. Their energies E stand in the ratio 4 : 1 : 2, set by the prefactor. In the order of the table, the exchange energy is multiplied by 2, 1/2, 1 and 1, and the correlation energy by 1.34, 0.335, 0.669 and 1.42.

All four calculated shifts lie below the predictions. To trace this, apply q d/dq once more to q dΦ/dq = w_q − Φ. At q = 1 the result is dw_λ/dλ + t_c, so the next term in (A14) is (1/2)(dw_λ/dλ + t_c)(ln q)², with the slope taken at λ = 1. The fit gives dw_λ/dλ = -0.882 eV there. The term is then -0.055 eV for both q = 1/2 and q = 2, while the calculated departures from (A14) are -0.056 eV and -0.051 eV respectively.

A.8 Strong screening and the infinite initial slope

For large κ at ρ = m = 1, the average in (A12) covers the short interval 0 ≤ λ ≤ 1/κ, so the correlation part of the response is set by the way w_λ leaves its initial value. In (A17) write ln(1 + 1/Q) = ln(1 + Q) − ln Q and factor 2c₀β₁s^(1/2) out of Q. For small s, ε_c(s) becomes c₀(1 + α₁s) ln s plus a convergent power series in s^(1/2). Its leading terms are

ε_c(s) ≃ c₀ ln s − c₁,   c₁ = −2c₀ ln(2c₀β₁) = 0.04664.   (A20)

The remaining terms vanish as s → 0, and still do so after s d/ds is applied once or twice. Equation (A10) therefore gives, for λr_s → 0,

w_c,λ ≃ 2λ[c₀ ln(λr_s) − c₁] + c₀λ,   (A21)

dw_c,λ/dλ ≃ 2[c₀ ln(λr_s) − c₁] + 3c₀.   (A22)

The condition involves the product λr_s, so it is reached by weak coupling at any density as well as by high density at full coupling. As λ → 0, w_c,λ tends to zero while its slope tends to −∞. The energy e_λ contains the term c₀λ² ln λ and has no Taylor expansion to second order about λ = 0.

A finite initial slope would make the correlation part E_c of (A12) fall as κ⁻², with one power from the prefactor and one from the length of the interval. The infinite slope predicts a slower fall. With σ = w_c,λ/λ the slope of the chord from the origin to λ = 1/κ, equations (A12), (A20) and (A21) give

κ²E_c = ε_c(r_s/κ) ≃ −[c₀ ln(κ/r_s) + c₁],
σ ≃ −2[c₀ ln(κ/r_s) + c₁] + c₀.   (A23)

In this limit each tenfold increase of κ should lower κ²E_c by c₀ ln 10 = 1.948 eV and σ by twice as much, 3.896 eV.

Table A3. The limit (A23) and the full fit, in eV, for assumed values of κ.

κ        κ²E_c, limit   κ²E_c, fit   σ, limit    σ, fit
10       -2.602         -2.726       -4.357      -4.695
100      -4.550         -4.570       -8.254      -8.312
1000     -6.498         -6.501       -12.150     -12.158
10000    -8.446         -8.446       -16.046     -16.047

Over the last decade the fit lowers κ²E_c by 1.946 eV and σ by 3.889 eV, each within one per cent of the prediction. The ratio of E_c to the exchange energy ε_x/κ vanishes as (ln κ)/κ, so Y tends to its exchange value 2π/3 in spite of the infinite slope.

An unscreened gas compressed to ρ = 1/κ has the same q as the screened gas and a prefactor larger by κ². The column κ²E_c is therefore also the correlation energy of that compressed gas. In the high-density limit it falls by c₀ ln 10 for every thousandfold increase in density.